# Two derivations of Andersen's potential parameters in the atomic-sphere approximation: test program

```python
# Andersen potential parameters, Hartree units, sphere radius S, angular momentum l.
# u(r,E)=r*phi: regular radial solution, normalised in the sphere; ud, udd: its energy
# derivatives at Enu; eps=E-Enu; D=S u'/u-1; P=2(2l+1)(D+l+1)/(D-l); p=<ud|ud>, q=<ud|udd>/2.
# U(D)=u+w(D)ud has log derivative D at S; Um=U(-l-1), Up=U(l) are its values at S.
# Claim: C=Enu+w(-l-1), Delta=Um^2/(4S), gamma=Um/(2(2l+1)Up) give exactly
# 1/P(E)=gamma+Delta/(Enu+w(E)-C), w(E)=eps+p eps^3+q eps^4+..., hence
# P=(E-C)/(Delta+gamma(E-C)) through second order in eps.
import numpy as np
import mpmath as mp
from numpy.polynomial import chebyshev as ch
from numpy.polynomial.legendre import leggauss
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]

class Sphere:
    """u = r^(l+1) f(r), f a Chebyshev series found by collocation; rv(r)=r*v(r)."""
    def __init__(s, l, S, rv, N=64):
        s.l, s.S = l, S
        eye = np.eye(N + 1)
        def mats(x):
            return (ch.chebvander(x, N),
                    ch.chebvander(x, N - 1) @ ch.chebder(eye, 1) * (2 / S),
                    ch.chebvander(x, N - 2) @ ch.chebder(eye, 2) * (2 / S)**2)
        x = np.cos(np.pi * (np.arange(N) + 0.5) / N)
        r = (S * (1 + x) / 2)[:, None]
        T0, T1, T2 = mats(x)
        s.H = -0.5 * (r * T2 + 2 * (l + 1) * T1) + rv(r) * T0
        s.B = r * T0
        s.scale = 1 / np.abs(s.H).max(axis=1)
        s.origin = ch.chebvander(np.array([-1.0]), N)
        e0, e1, _ = mats(np.array([1.0]))
        s.val = S**(l + 1) * e0[0]
        s.der = (l + 1) * S**l * e0[0] + S**(l + 1) * e1[0]
        xg, wg = leggauss(120)
        s.wg = wg * S / 2
        s.grid = ((S * (1 + xg) / 2)**(l + 1))[:, None] * ch.chebvander(xg, N)
    def solve(s, E, src=None):
        A = np.vstack([(s.H - E * s.B) * s.scale[:, None], s.origin])
        rhs = np.zeros(A.shape[0])
        if src is None:
            rhs[-1] = 1.0
        else:
            rhs[:-1] = (s.B @ src) * s.scale
        return np.linalg.solve(A, rhs)
    def dot(s, f, g): return np.sum(s.wg * (s.grid @ f) * (s.grid @ g))
    def bc(s, f): return s.val @ f, s.der @ f
    def D(s, f): return s.S * (s.der @ f) / (s.val @ f) - 1
    def u(s, E):
        f = s.solve(E)
        return f / np.sqrt(s.dot(f, f))
    def triple(s, E):
        u = s.u(E)
        ud = s.solve(E, u); ud = ud - s.dot(u, ud) * u
        udd = s.solve(E, 2 * ud); udd = udd - (s.dot(u, udd) + s.dot(ud, ud)) * u
        return u, ud, udd
    def P(s, E):
        D = s.D(s.solve(E))
        return 2 * (2 * s.l + 1) * (D + s.l + 1) / (D - s.l)
    def omega(s, D, u, ud):
        return -(s.val @ u) / (s.val @ ud) * (D - s.D(u)) / (D - s.D(ud))
    def params(s, E, u, ud):
        wm, wp = s.omega(-s.l - 1, u, ud), s.omega(s.l, u, ud)
        Um, Up = s.val @ (u + wm * ud), s.val @ (u + wp * ud)
        return np.array([E + wm, Um**2 / (4 * s.S), Um / (2 * (2 * s.l + 1) * Up),
                         E + wp, Um, Up])

def taylor(fun, E0, rho, n, M=32):
    z = rho * np.exp(2j * np.pi * np.arange(M) / M)
    F = np.fft.fft(np.array([fun(E0 + t) for t in z])) / M
    return (F[:n + 1] / rho**np.arange(n + 1)).real
def fd(fun, E, h=2e-3):
    return (8 * (fun(E + h) - fun(E - h)) - (fun(E + 2 * h) - fun(E - 2 * h))) / (12 * h)
def close(a, b, rel, ab=0.0): return abs(a - b) <= ab + rel * abs(b)
def first_root(g):
    E = -3.0
    assert g(E) > 0
    while g(E + 0.05) > 0:
        E += 0.05
    return brentq(g, E, E + 0.05, xtol=1e-13)
def show(name, val, unit='', d=6): print(f"{name} = {val:.{d}f} {unit}".rstrip())

# free electrons at Enu=0: closed forms against solver and against Bessel series
S = 2.5
mp.mp.dps = 30
for L in range(4):
    Cf = (2*L+1)*(2*L+5)/(4*S*S); Df = (2*L+5)**2/(16*(2*L+3)*S*S)
    gf = (2*L+5)/(4*(2*L+1)*(2*L+3)); pf = 4*S**4/((2*L+3)*(2*L+5)**2*(2*L+7))
    fs = Sphere(L, S, lambda r: 0 * r, N=30)
    a, b, _ = fs.triple(0.0)
    pr = fs.params(0.0, a, b)
    assert np.allclose(pr[:4], [Cf, Df, gf, 0.0], rtol=1e-8, atol=1e-9)
    assert close(fs.dot(b, b), pf, 1e-8)
    invP = lambda E: (-2*E*S*S/((2*L+1)*(2*L+3)) * mp.hyp0f1(L+2.5, -E*S*S/2)
                      / mp.hyp0f1(L+0.5, -E*S*S/2) / (2*(2*L+1)))
    assert close(1 / fs.P(0.1), float(invP(mp.mpf('0.1'))), 1e-8)
    t = [float(mp.re(c)) for c in mp.taylor(invP, 0, 3)]
    ref = [gf - Df/Cf, -Df/Cf**2, -Df/Cf**3, -Df/Cf**4 - pf*Df/Cf**2]
    assert np.allclose(t, ref, rtol=1e-10, atol=1e-13)
    if L == 2:
        free = (Cf, Df, gf, pf)

# model d level: bound if v(r) continues beyond S, a resonance against a flat exterior at v(S)
Z, lam, l, Enu = 20.0, 0.55, 2, -0.10
rv = lambda r: -Z * np.exp(-r / lam)
sp = Sphere(l, S, rv)
u, ud, udd = sp.triple(Enu)
(u0, u1), (d0, d1), (e0, e1) = sp.bc(u), sp.bc(ud), sp.bc(udd)
p, q = sp.dot(ud, ud), 0.5 * sp.dot(ud, udd)
C, De, ga, V, Um, Up = sp.params(Enu, u, ud)
c = C - Enu
# solver against adaptive integration
r0 = 1e-4
ode = solve_ivp(lambda r, y: [y[1], -2*(l+1)/r*y[1] + 2*(rv(r)/r - Enu)*y[0]], [r0, S],
                [1 - Z*r0/(l+1), -Z/(l+1)], method='DOP853', rtol=1e-12, atol=1e-16)
assert close(sp.D(u), l + S * ode.y[1, -1] / ode.y[0, -1], 0, 1e-7)
# derivatives against finite differences of the definition
assert np.abs(sp.grid @ (fd(sp.u, Enu) - ud)).max() < 1e-6
assert np.abs(sp.grid @ (fd(lambda E: sp.triple(E)[1], Enu) - udd)).max() < 1e-5
W = u1 * d0 - u0 * d1
assert close(W, 2, 1e-8)
assert close(fd(lambda E: sp.D(sp.solve(E)), Enu), -2 * S / u0**2, 1e-5)
assert close(e0, -3*p*u0, 1e-6, 1e-8) and close(e1, -3*p*u1, 1e-6, 1e-8)
aa, bb = S*u1 + l*u0, S*u1 - (l+1)*u0
ad, bd = S*d1 + l*d0, S*d1 - (l+1)*d0
assert close(De, S / ad**2, 1e-7) and close(ga, bd / (2*(2*l+1)*ad), 1e-7, 1e-10)
assert close(ga * (C - V), De, 1e-7)
for w in (-0.3, 0.02, 0.4):
    Dw = sp.D(u + w * ud)
    assert close((Dw-l)/(2*(2*l+1)*(Dw+l+1)), ga + De/(w - c), 1e-7, 1e-9)
# parameters from contour derivatives of the exact P(E)
tP = taylor(sp.P, Enu, 0.03, 3)
P0, P1, P2, P3 = tP[0], tP[1], 2 * tP[2], 6 * tP[3]
assert close(P1, 4*S*(2*l+1)**2 / bb**2, 1e-6)
g2 = P2 / (P0 * P2 - 2 * P1**2); D2 = (1 - g2 * P0)**2 / P1
C2 = Enu - D2 * P0 / (1 - g2 * P0)
assert close(g2, ga, 1e-5, 1e-7) and close(D2, De, 1e-5) and close(C2, C, 0, 1e-6)
schw = P3 / P1 - 1.5 * (P2 / P1)**2
assert close(schw, 6 * p, 1e-3)
# exact omega(E): series and overlap identity
wE = lambda E: sp.omega(sp.D(sp.solve(E)), u, ud)
tw = taylor(wE, Enu, 0.05, 4)
assert abs(tw[0]) < 1e-8 and abs(tw[1] - 1) < 1e-7 and abs(tw[2]) < 1e-5
assert close(tw[3], p, 1e-4) and close(tw[4], q, 1e-3, 1e-3)
def w_overlap(E):
    f = sp.u(E); e = E - Enu
    return e / (1 - e * sp.dot(ud, f) / sp.dot(u, f))
for e in (-0.2, 0.1, 0.25):
    assert close(wE(Enu + e), w_overlap(Enu + e), 1e-7)
# order of the error, orthogonal and non-orthogonal derivative
def ratio(o):
    Co, Do, go = sp.params(Enu, u, ud + o * u)[:3]
    err = lambda e: (Enu+e-Co)/(Do + go*(Enu+e-Co)) - sp.P(Enu + e)
    return err(0.01) / err(0.005)
R0, R1 = ratio(0.0), ratio(1.0)
assert 7 < R0 < 9 and 3.5 < R1 < 4.5
# flow with Enu
num = fd(lambda E: sp.params(E, *sp.triple(E)[:2])[:3], Enu)
flow = [-3*p*c*c, -6*p*c*De, -3*p*De]
for x, y in zip(num, flow):
    assert close(x, y, 1e-5, 1e-6)
# Wigner-Seitz estimates of the band: bottom (D=0), centre (D=-l-1), top (u(S)=0);
# "exact" below means the exact energy at which each condition holds
conds = [lambda E: (S*sp.der - sp.val) @ sp.solve(E),
         lambda E: (S*sp.der + l*sp.val) @ sp.solve(E), lambda E: sp.val @ sp.solve(E)]
sig = [-2*(2*l+1)*(l+1)/l, 0.0, 2.0*(2*l+1)]
rows = []
for g, s_ in zip(conds, sig):
    Ex = first_root(g); E2 = C + De * s_ / (1 - ga * s_)
    E3 = Enu + brentq(lambda e: e + p*e**3 - (E2 - Enu), -50, 50, xtol=1e-14)
    assert close(w_overlap(Ex), E2 - Enu, 1e-6, 1e-8)
    rows.append((Ex, E2, E3))
Ec = rows[1][0]
assert rows[0][0] < Ec < rows[2][0] and abs(rows[1][2] - Ec) < abs(C - Ec)
uc, udc, _ = sp.triple(Ec)
pc = sp.params(Ec, uc, udc)
assert close(pc[0], Ec, 0, 1e-8) and close(pc[1], 1 / taylor(sp.P, Ec, 0.03, 1)[1], 1e-6)

print(f"inputs: Z = {Z}, lambda = {lam} bohr, S = {S} bohr, l = {l}, Enu = {Enu} Ha")
show("u(S)", u0, "bohr^-1/2"); show("u'(S)", u1, "bohr^-3/2")
show("udot(S)", d0, "bohr^-1/2/Ha"); show("udot'(S)", d1, "bohr^-3/2/Ha")
show("Wronskian u'ud-u ud'", W, "a.u.", 8)
show("D_nu", sp.D(u)); show("D_nudot", sp.D(ud))
show("a", aa, "bohr^-1/2"); show("b", bb, "bohr^-1/2")
show("adot", ad, "bohr^-1/2/Ha"); show("bdot", bd, "bohr^-1/2/Ha")
show("omega(-l-1)", c, "Ha"); show("omega(l)", V - Enu, "Ha")
show("U-(S)", Um, "bohr^-1/2"); show("U+(S)", Up, "bohr^-1/2")
print(f"C = {C:.6f} Ha = {C*EV:.4f} eV")
print(f"Delta = {De:.7f} Ha = {De*EV:.4f} eV")
show("gamma", ga, "", 7); show("V", V, "Ha")
show("p", p, "Ha^-2"); show("p^-1/2", p**-0.5, "Ha"); show("q", q, "Ha^-3")
print(f"exact P = {P0:.5f}, P' = {P1:.4f} /Ha, P'' = {P2:.3f} /Ha^2")
print(f"from exact P: C = {C2:.6f} Ha, Delta = {D2:.7f} Ha, gamma = {g2:.7f}")
print(f"Schwarzian = {schw:.4f} Ha^-2, 6p = {6*p:.4f} Ha^-2")
print(f"omega series: eps^1 {tw[1]:.7f}, |eps^2| {abs(tw[2]):.1e} /Ha")
print(f"omega series: eps^3 {tw[3]:.5f} Ha^-2, eps^4 {tw[4]:.4f} Ha^-3")
print(f"error ratio eps 0.01/0.005 Ha: o=0 {R0:.3f}, o=1/Ha {R1:.3f}")
for nm, x, y, un in zip(("dC", "dDelta", "dgamma"), num, flow, ("", "", " /Ha")):
    print(f"{nm}/dEnu: numeric {x:.7f}, formula {y:.7f}{un}")
for nm, s_, (Ex, E2, E3) in zip(("bottom", "centre", "top"), sig, rows):
    print(f"{nm} sigma={s_:.0f}: exact {Ex:.6f}, 2nd {E2:.6f}, 3rd {E3:.6f} Ha")
    print(f"{nm} errors: 2nd {E2-Ex:.6f}, 3rd {E3-Ex:.6f} Ha")
print(f"Ec-C = {Ec-C:.7f} Ha, -p c^3 = {-p*c**3:.7f} Ha")
wd = [rows[2][k] - rows[0][k] for k in range(3)]
print(f"width: exact {wd[0]:.6f}, 2nd {wd[1]:.6f}, 3rd {wd[2]:.6f} Ha")
print(f"width: exact {wd[0]*EV:.4f}, 2nd {wd[1]*EV:.4f}, 3rd {wd[2]*EV:.4f} eV")
print(f"at Enu=Ec: C = {pc[0]:.6f} Ha, Delta = {pc[1]:.7f} Ha, gamma = {pc[2]:.7f}")
print(f"at Enu=Ec: u(S) = {sp.val @ uc:.6f} bohr^-1/2, p = {sp.dot(udc, udc):.5f} Ha^-2")
print(f"free l=2: C = {free[0]:.6f} Ha, Delta = {free[1]:.6f} Ha")
print(f"free l=2: gamma = {free[2]:.6f}, p = {free[3]:.6f} Ha^-2")
print("success")
```

Running it gives:

```
inputs: Z = 20.0, lambda = 0.55 bohr, S = 2.5 bohr, l = 2, Enu = -0.1 Ha
u(S) = 0.475878 bohr^-1/2
u'(S) = 0.168072 bohr^-3/2
udot(S) = -4.067952 bohr^-1/2/Ha
udot'(S) = -5.639481 bohr^-3/2/Ha
Wronskian u'ud-u ud' = 2.00000000 a.u.
D_nu = -0.117046
D_nudot = 2.465799
a = 1.371935 bohr^-1/2
b = -1.007456 bohr^-1/2
adot = -22.234607 bohr^-1/2/Ha
bdot = -1.894849 bohr^-1/2/Ha
omega(-l-1) = 0.061703 Ha
omega(l) = -0.531681 Ha
U-(S) = 0.224875 bohr^-1/2
U+(S) = 2.638733 bohr^-1/2
C = -0.038297 Ha = -1.0421 eV
Delta = 0.0050569 Ha = 0.1376 eV
gamma = 0.0085221
V = -0.631681 Ha
p = 6.010703 Ha^-2
p^-1/2 = 0.407885 Ha
q = 5.443186 Ha^-3
exact P = -13.61782, P' = 246.3132 /Ha, P'' = -926.544 /Ha^2
from exact P: C = -0.038297 Ha, Delta = 0.0050569 Ha, gamma = 0.0085221
Schwarzian = 36.0642 Ha^-2, 6p = 36.0642 Ha^-2
omega series: eps^1 1.0000000, |eps^2| 1.2e-10 /Ha
omega series: eps^3 6.01070 Ha^-2, eps^4 5.4432 Ha^-3
error ratio eps 0.01/0.005 Ha: o=0 7.892, o=1/Ha 4.025
dC/dEnu: numeric -0.0686523, formula -0.0686523
dDelta/dEnu: numeric -0.0112528, formula -0.0112528
dgamma/dEnu: numeric -0.0911859, formula -0.0911859 /Ha
bottom sigma=-15: exact -0.105552, 2nd -0.105553, 3rd -0.105552 Ha
bottom errors: 2nd -0.000001, 3rd 0.000000 Ha
centre sigma=0: exact -0.039723, 2nd -0.038297, 3rd -0.039620 Ha
centre errors: 2nd 0.001425, 3rd 0.000102 Ha
top sigma=10: exact 0.007905, 2nd 0.016982, 3rd 0.009163 Ha
top errors: 2nd 0.009077, 3rd 0.001258 Ha
Ec-C = -0.0014255 Ha, -p c^3 = -0.0014120 Ha
width: exact 0.113457, 2nd 0.122535, 3rd 0.114715 Ha
width: exact 3.0873, 2nd 3.3344, 3rd 3.1216 eV
at Enu=Ec: C = -0.039723 Ha, Delta = 0.0047108 Ha, gamma = 0.0027459
at Enu=Ec: u(S) = 0.217043 bohr^-1/2, p = 7.17594 Ha^-2
free l=2: C = 1.800000 Ha, Delta = 0.115714 Ha
free l=2: gamma = 0.064286, p = 0.025052 Ha^-2
success
```
